## Problem

A p-type polycrystalline silicon film is modelled in one dimension as a chain of identical grains of length $L$. Each grain holds a uniform density $N$ of fully ionized acceptors and has permittivity $\varepsilon=\varepsilon_r\varepsilon_0$. The holes occupy one isotropic parabolic band of mass $m$ and obey Boltzmann statistics, and electrons are neglected. Each grain boundary is a sheet of zero thickness carrying $Q_t$ traps per unit area. A trap is neutral when empty and has charge $+q$ when it holds a hole. All traps lie at one level, a depth $e_t$ inside the gap measured from the local valence-band edge, with degeneracy factor 1. This is Seto's grain-boundary model.

(a) In the depletion approximation, and assuming that the traps capture holes until either the holes or the traps are used up, find the barrier height $V_B$ seen by holes as a function of $N$. Locate its maximum and give its value.

(b) Drop the depletion approximation and the assumption on trap filling. Set up the equilibrium Poisson–Boltzmann problem and find an exact relation for the barrier. Decide whether the maximum found in (a) survives for infinitely deep traps, and find how the barrier behaves at large $N$.

(c) For traps of finite depth, find the condition under which the result of (a) holds, and the leading corrections to the height and position of the maximum.

(d) Derive the linear conductivity of the film for thermionic emission over the barriers. Seto's form of the effective mobility takes the emitting density to be the grain-averaged hole density $p_a$. Obtain that mobility and its minimum, examine whether the identification of the emitting density is consistent, and find $\mu=\sigma/(qp_a)$ and its activation energy when it is not made.

(e) Evaluate the results at $T=300$ K for $L=30$ nm, $Q_t=3\times10^{12}$ cm$^{-2}$ and $e_t=0.55$, $0.40$ and $0.20$ eV, which are chosen round values, with $\varepsilon_r\approx12$ and $m\approx0.5\,m_e$, which are rough values for holes in silicon. State how far the numbers can be trusted.

## Solution

The coordinate $x$ is measured from the centre of a grain, so that the boundaries lie at $x=\pm L/2$. The electrostatic potential $V(x)$ is measured from its value at the centre. A hole has potential energy $+qV$, and all energies are hole energies: the valence-band edge is at $qV(x)$, band states lie above it and the gap lies below it. The trapped holes are a positive sheet, so $V$ is largest at the boundary, and the barrier is $V_B=V(L/2)$. The chain is periodic and each grain is symmetric about its centre, so $V'(0)=0$.

### (a) Barrier in the depletion approximation

A grain contains $NL$ acceptors per unit area, and there is one boundary per grain. Under the filling assumption the trapped density is $n_t=\min(NL,Q_t)$. The depletion approximation takes the hole density to be zero within a distance $w$ of each boundary and equal to $N$ elsewhere. A boundary draws its holes from both neighbours, so neutrality reads $2Nw=n_t$, which gives

$$w=\frac L2\quad(NL<Q_t),\qquad w=\frac{Q_t}{2N}\quad(NL>Q_t).$$

In the depleted layer the charge density is $-qN$, and Poisson's equation $V''=-\rho/\varepsilon$ becomes $V''=qN/\varepsilon$. In the neutral core, $|x|<x_0=L/2-w$, the charge density vanishes, and with $V(0)=V'(0)=0$ the potential is zero there. Since $V$ and $V'$ are continuous at $x_0$, one integration gives $V'=(qN/\varepsilon)(x-x_0)$ and a second gives $V=(qN/2\varepsilon)(x-x_0)^2$. At the boundary $x-x_0=w$, so

$$V_B=\frac{qNw^2}{2\varepsilon}.\tag{1}$$

The slope at the boundary is $qNw/\varepsilon=qn_t/2\varepsilon$ on the left and, by mirror symmetry, the negative of this on the right. The jump of $V'$ is $-qn_t/\varepsilon$, as Gauss's law requires for a sheet of charge $qn_t$. Inserting the two values of $w$ in (1), with $N^*=Q_t/L$,

$$V_B=\frac{qNL^2}{8\varepsilon}\quad(N<N^*),\qquad V_B=\frac{qQ_t^2}{8\varepsilon N}\quad(N>N^*).\tag{2}$$

Below $N^*$ the width is fixed by the grain and every added acceptor adds space charge, so $V_B$ rises in proportion to $N$. Above $N^*$ the sheet charge is fixed by the traps, so the field at the boundary is fixed, and a higher doping screens it over a shorter distance, so $V_B$ falls as $1/N$. At $N=N^*$ the first branch gives $q(Q_t/L)L^2/8\varepsilon$ and the second $qQ_t^2L/(8\varepsilon Q_t)$, which agree. A continuous function that increases strictly below $N^*$ and decreases strictly above has its only maximum there:

$$V_{\max}=\frac{qQ_tL}{8\varepsilon}\quad\text{at}\quad N=N^*=\frac{Q_t}{L}.\tag{3}$$

The derivative does not vanish at the maximum. It jumps from $+V_{\max}/N^*$ to $-V_{\max}/N^*$, so the maximum is a cusp.

From here on $k$ is Boltzmann's constant and

$$u=\frac{qV}{kT},\qquad n=\frac{N}{N^*},\qquad u^*=\frac{qV_{\max}}{kT}=\frac{q^2Q_tL}{8\varepsilon kT}.$$

Equation (2) is then $u_B=u^*n$ for $n<1$ and $u_B=u^*/n$ for $n>1$, which is symmetric under $n\to1/n$.

### (b) Poisson–Boltzmann treatment

In equilibrium the Fermi level is flat, and the hole density is $p(x)=p_0e^{-u(x)}$, where $p_0$ is the density at the grain centre. Poisson's equation with $\rho=q(p-N)$ is $V''=q(N-p)/\varepsilon$. With $\xi=2x/L$, so that $d^2/d\xi^2=(L^2/4)\,d^2/dx^2$, and $a=p_0/N^*$,

$$\frac{d^2u}{d\xi^2}=\frac{L^2}{4}\,\frac{q^2N^*}{\varepsilon kT}\left(n-ae^{-u}\right)=2u^*\left(n-ae^{-u}\right),\tag{4}$$

because $q^2N^*L^2/4\varepsilon kT=q^2Q_tL/4\varepsilon kT=2u^*$. At the centre $u(0)=u'(0)=0$, the prime now meaning $d/d\xi$. With a fraction $f$ of the traps filled, Gauss's law at the sheet gives $dV/dx=qQ_tf/2\varepsilon$ on its left side, and

$$u'(1)=\frac L2\,\frac{q}{kT}\,\frac{qQ_tf}{2\varepsilon}=2u^*f.\tag{5}$$

The occupancy follows from the Fermi function. With $N_v=2(mkT/2\pi\hbar^2)^{3/2}$, derived in (d), $p_0=N_ve^{E_F/kT}$, so $E_F=-kT\ln(N_v/p_0)$ relative to the band edge at the centre. The trap level at the boundary is $E_t=qV_B-e_t$. Then $e^{(E_t-E_F)/kT}=(N_v/p_0)\,e^{u_B-e_t/kT}$ and

$$f=\frac{1}{1+a_1e^{u_B}/a},\qquad a_1=\frac{N_v}{N^*}\,e^{-e_t/kT}.\tag{6}$$

Equations (4) to (6) fix the one unknown constant $a$. It satisfies $a<n$: for $a=n$ the solution is $u\equiv0$, and for $a>n$ the right side of (4) starts negative and stays negative as $u$ falls, and neither case can meet $u'(1)>0$.

Two exact relations follow. Integrating (4) over $0<\xi<1$ gives $u'(1)=2u^*(n-a\langle e^{-u}\rangle)$, where $\langle\cdot\rangle$ is the average over the grain, and with (5)

$$n=f+a\langle e^{-u}\rangle.\tag{7}$$

This is neutrality, and $a\langle e^{-u}\rangle=p_a/N^*$. Multiplying (4) by $u'$ makes both sides total derivatives, $\tfrac12(u'^2)'=2u^*\,(nu+ae^{-u})'$. Integrating from 0 to 1 gives $\tfrac12u'(1)^2=2u^*[\,nu_B-a(1-e^{-u_B})]$. The left side is $2u^{*2}f^2$ by (5), and division by $2u^*$ leaves

$$n\,u_B=u^*f^2+a\left(1-e^{-u_B}\right).\tag{8}$$

The first term is the depletion result with the actual trapped charge, and the second is the contribution of the free holes.

**Infinitely deep traps** correspond to $a_1\to0$. For $n<1$, (7) requires $f<n<1$, and (6) allows $f$ to stay below 1 as $a_1\to0$ only if $a\to0$ with $a_1/a$ finite. Then (7) gives $f=n$ and (8) gives $nu_B=u^*n^2$, so $u_B=u^*n$. The rising branch of (2) is exact in this limit, and (4) gives the parabola $u=u_B\xi^2$.

For $n>1$, (7) with $f\le1$ forces $a>0$, so $f=1$. Put $n=1+\delta$ with $\delta$ small. Then $a\langle e^{-u}\rangle=\delta$, so $a$ is of first order in $\delta$ and the average may be taken in the unperturbed profile $u^*\xi^2$. Define

$$F(u)=\int_0^1e^{-ut^2}dt=\sqrt{\frac{\pi}{4u}}\;\operatorname{erf}\sqrt u,$$

where the closed form follows from the substitution $s=\sqrt u\,t$ and the definition $\operatorname{erf}z=(2/\sqrt\pi)\int_0^ze^{-s^2}ds$. Thus $a=\delta/F(u^*)$. Writing $u_B=u^*+\delta u$ in (8) and keeping first order, $u^*+\delta u+u^*\delta=u^*+\delta\,(1-e^{-u^*})/F(u^*)$, so

$$\left.\frac{du_B}{dn}\right|_{1^+}=-u^*+\frac{1-e^{-u^*}}{F(u^*)}=-\frac{K}{F(u^*)},\qquad K=u^*F(u^*)-1+e^{-u^*}.\tag{9}$$

The sign of $K$ is fixed for every $u^*>0$. On $0<t<1$ one has $t^2<t$, so $e^{-ut^2}>e^{-ut}$ and $F(u)>\int_0^1e^{-ut}dt=(1-e^{-u})/u$, which is $K>0$. The slope is $+u^*$ below $n=1$ and $-K/F<0$ above, so the cusp at $N^*$ remains a local maximum with the height (3). The descent is slower than the slope $-u^*$ of the depletion approximation, because the free holes are spread out from the grain centre. Integrating (4) twice gives $u_B=2u^*\int_0^1(1-\xi)(n-ae^{-u})\,d\xi$. The added acceptors contribute $+u^*\delta$, and the holes, of total weight $\delta$ and mean position $\bar\xi$, contribute $-2u^*\delta(1-\bar\xi)$. The depletion approximation puts the holes at $\bar\xi\to0$, where they lower the barrier most, and gives the slope $-u^*$. The Boltzmann distribution has $\bar\xi=\int_0^1\xi e^{-u^*\xi^2}d\xi/F=(1-e^{-u^*})/2u^*F$, which gives the slope $-u^*+2u^*\bar\xi$ and reproduces (9). No higher maximum appears above $N^*$. Since $0<a<n$, the right side of (4) is positive at the centre, so $u$ rises with $\xi$, and $u''=2u^*(n-ae^{-u})$ then increases strictly. Thus $u'$ is strictly convex with $u'(0)=0$ and $u'(1)=2u^*f$, and it lies below the chord $2u^*f\xi$. Integration gives $u_B<u^*f\le u^*$ whenever $a>0$, for every $n$ and every trap depth.

At large $n$ the grain is many Debye lengths $L_D=\sqrt{\varepsilon kT/q^2N}$ long and has a neutral core, so $a\to n$. Equation (8) with $f=1$, divided by $n$, becomes

$$u_B-1+e^{-u_B}=\frac{u^*}{n}.\tag{10}$$

The right side is the depletion value. The true barrier exceeds it by $(kT/q)(1-e^{-u_B})$, which is less than $kT/q$ and approaches it when $u_B\gg1$. For $u_B\ll1$ the left side is $u_B^2/2$, so $u_B=\sqrt{2u^*/n}$, which in dimensional form is $V_B=qQ_tL_D/2\varepsilon$, the linearly screened potential of a charged sheet. It falls as $N^{-1/2}$, so the $1/N$ law of (2) is reliable only while it predicts $V_B\gg kT/q$.

### (c) Traps of finite depth

Near the peak both the empty fraction $1-f$ and the free density $a$ are small if the traps are deep. Define

$$b=a_1e^{u^*}=\exp\left[-\frac{e_t-qV_{\max}-kT\ln(N_v/N^*)}{kT}\right].\tag{11}$$

The numerator in the exponent is $E_F-E_t$ evaluated for $p_0=N^*$ and $V_B=V_{\max}$: the margin by which the trap level, lifted by the full barrier, still lies below the Fermi level. Assume $b\ll a\ll1$ and $|u_B-u^*|\ll1$, to be confirmed below. To first order in the two small quantities $a$ and $b/a$, (6) gives $f\simeq1-b/a$, and (7) gives

$$n\simeq1-\frac ba+aF,\qquad F\equiv F(u^*).$$

This increases with $a$, since $dn/da=b/a^2+F>0$, so $a$ can serve as the parameter along the curve in place of $n$. In (8), $f^2\simeq1-2b/a$ and $1/n\simeq1+b/a-aF$, so

$$u_B\simeq u^*\left(1-\frac{2b}{a}+\frac ba-aF\right)+a\left(1-e^{-u^*}\right)=u^*-\frac{u^*b}{a}-aK.$$

The first loss comes from traps that empty when holes are scarce, the second from the descent (9) beyond the cusp. Setting the derivative $u^*b/a^2-K$ to zero gives $a_m=\sqrt{u^*b/K}$, and the second derivative $-2u^*b/a^3$ is negative, so this is a maximum. The two losses are equal there, each $\sqrt{u^*bK}$, and

$$u^*-u_{\rm peak}\simeq2\sqrt{u^*bK}.\tag{12}$$

The position follows from $n-1=(a_m^2F-b)/a_m$. The numerator is $b(u^*F-K)/K=b(1-e^{-u^*})/K$, and division by $a_m$ gives

$$n_{\rm peak}-1\simeq\left(1-e^{-u^*}\right)\sqrt{\frac{b}{u^*K}}.\tag{13}$$

At leading order in $\sqrt b$ the cusp is rounded, lowered, and moved to higher doping. Both $a_m$ and $b/a_m$ are of order $\sqrt b$ at fixed $u^*$, which confirms the ordering assumed. The replacement of $e^{u_B}$ by $e^{u^*}$ in (6) needs the right side of (12) to be small compared with 1. The statement that the barrier peaks at $Q_t/L$ with height $qQ_tL/8\varepsilon$ is therefore true under the condition $e_t-qV_{\max}-kT\ln(N_v/N^*)\gg kT$, and since the corrections scale as $\sqrt b$ they decay with twice the thermal energy in the exponent. When $b$ is of order 1 or larger the barrier lifts the trap level to the Fermi level before the traps are full, they stop filling, and (3) fails.

### (d) Thermionic conductivity and mobility

Take the holes at a grain centre in equilibrium with occupation $e^{\eta-\hbar^2\kappa^2/2mkT}$, where $\boldsymbol\kappa$ is the wave vector and $\eta=E_F/kT$. Each Cartesian Gaussian integral gives $\int e^{-\hbar^2\kappa_i^2/2mkT}d\kappa_i=(2\pi mkT/\hbar^2)^{1/2}$, so with two spin states

$$p_0=\frac{2}{(2\pi)^3}\,e^\eta\left(\frac{2\pi mkT}{\hbar^2}\right)^{3/2}=N_ve^{\eta},\qquad N_v=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}.$$

In thermionic emission a hole crosses the boundary if and only if its energy of motion along $x$ exceeds the barrier, $\hbar^2\kappa_x^2/2m>kTu$ with $\kappa_x>0$. Tunnelling, quantum reflection and scattering inside the grain are left out. The one-way flux is the integral of the velocity $\hbar\kappa_x/m$ over these states. The two transverse integrals give $2\pi mkT/\hbar^2$. For the longitudinal one put $\epsilon=\hbar^2\kappa_x^2/2mkT$, so that $(\hbar\kappa_x/m)\,d\kappa_x=(kT/\hbar)\,d\epsilon$ and the integral is $(kT/\hbar)\int_u^\infty e^{-\epsilon}d\epsilon=(kT/\hbar)e^{-u}$. Dividing the flux by $p_0$, the common factors cancel and

$$\Phi(u)=p_0\,\frac{(kT/\hbar)\,e^{-u}}{(2\pi mkT/\hbar^2)^{1/2}}=p_0\,v_e\,e^{-u},\qquad v_e=\sqrt{\frac{kT}{2\pi m}}.$$

Let a voltage $V_a$ drop across each boundary, the left grain being at the higher potential, and set $v=qV_a/kT$. The barrier top lies at $u_B-\alpha v$ above the band edge of the left grain centre and at $u_B+(1-\alpha)v$ above that of the right one. The two differ by $v$ as they must, and $\alpha$ describes how the bias is shared; mirror symmetry gives $\alpha=\tfrac12$ at first order. The current density is

$$J=q\left[\Phi(u_B-\alpha v)-\Phi(u_B+(1-\alpha)v)\right]=qp_0v_ee^{-u_B}\left[e^{\alpha v}-e^{-(1-\alpha)v}\right].$$

To first order the bracket is $\alpha v+(1-\alpha)v=v$, whatever $\alpha$ is. A first-order change of $p_0$ multiplies a bracket that is already of first order and drops out. The mean field is $V_a/L$, so $\sigma=JL/V_a$ and

$$\sigma=q\mu_0\,p_0e^{-u_B},\qquad \mu_0=\frac{qLv_e}{kT}=\frac{qL}{\sqrt{2\pi mkT}}.\tag{14}$$

This part has found the barrier maximum at $N^*=Q_t/L$, shown that it survives the Poisson–Boltzmann treatment for infinitely deep traps, obtained the corrections for finite trap depth, and derived the thermionic conductivity (14). What remains is to obtain and examine Seto's mobility, find $\mu=\sigma/(qp_a)$ and its activation energy, and evaluate the results and their limits.
